# Exchange Splitting of a Quantum Dot Level by Ferromagnetic Leads: a program that tests the result

```python
"""Exchange splitting of a singly occupied Anderson dot with ferromagnetic leads.

Result under test (lowest order in tunnelling, zero temperature, wide flat bands):
    Delta = E_up - E_down = (P*Gamma/pi) * ln(|eps| / (U + eps)),   -U < eps < 0
eps   : dot level measured from the Fermi energy      U : dot repulsion
Gamma : mean over spin of the full width 2*pi*V^2*rho; Gamma_up,down = Gamma*(1 +- P)
P     : polarization of the widths                    D : half-width of the bands
Delta vanishes at eps = -U/2 if each spin band is particle-hole symmetric.
All energies are in meV unless a name says otherwise.
"""
from itertools import combinations
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.sparse import csr_matrix, diags, identity, kron
from scipy.sparse.linalg import eigsh
from scipy.special import digamma

# Rough typical values: InAs dot with nickel contacts
U, GAMMA, P = 4.0, 0.4, 0.3
D = 3000.0                 # half-width of the lead bands
BAND_SPLIT = 300.0         # rigid spin splitting of the lead bands
G_FACTOR, T_USE, LEVER = 8.0, 0.1, 0.1
STRAY_T = 0.02             # stray field of the contacts, tesla
SPACING, HUND = 3.0, 0.3   # second orbital: spacing, singlet-triplet exchange
EPS = -U / 4
KB = const.k / const.e * 1e3
MU_B = const.physical_constants["Bohr magneton in eV/T"][0] * 1e3
G_UP, G_DN = GAMMA * (1 + P), GAMMA * (1 - P)
PREF = P * GAMMA / np.pi


def log_formula(eps):
    return PREF * np.log(-eps / (U + eps))


def integral(func, low, high):
    return quad(func, low, high, limit=400, epsabs=1e-11, epsrel=1e-11)[0]


def splitting_quad(eps, top=(D, D), bottom=(D, D)):
    """E_up - E_down from the virtual-process integrals; edges are (up, down)."""
    widths = (G_UP, G_DN)
    shift = []
    for s in (0, 1):
        leave = integral(lambda w: 1 / (w - eps), 0, top[s])
        enter = integral(lambda w: 1 / (eps + U - w), -bottom[1 - s], 0)
        shift.append(-(widths[s] * leave + widths[1 - s] * enter) / (2 * np.pi))
    return shift[0] - shift[1]


# --- logarithm, finite-band form, slope at the centre ---
for x in (-0.8, -0.6, -0.25, -0.2):
    assert abs(splitting_quad(x * U) - log_formula(x * U)) < 2e-3 * PREF
narrow = 10.0
finite_band = log_formula(EPS) - PREF * np.log((narrow - EPS) / (narrow + U + EPS))
narrow_quad = splitting_quad(EPS, (narrow, narrow), (narrow, narrow))
assert abs(narrow_quad - finite_band) < 1e-9
assert abs(splitting_quad(-U / 2, (narrow, narrow), (narrow, narrow))) < 1e-10
slope = -4 * PREF / U
step = 0.01
slope_num = (splitting_quad(-U / 2 + step) - splitting_quad(-U / 2 - step)) / (2 * step)
assert abs(slope_num / slope - 1) < 2e-3   # finite band enters at order U/D


# --- unequal band edges: offset and displaced zero ---
def offset_formula(top, bottom):
    return -(G_UP * np.log(top[0] / bottom[0])
             - G_DN * np.log(top[1] / bottom[1])) / (2 * np.pi)


odd_top, odd_bottom = (2000.0, 3500.0), (4000.0, 2500.0)
odd_quad = splitting_quad(EPS, odd_top, odd_bottom)
assert abs(odd_quad - log_formula(EPS) - offset_formula(odd_top, odd_bottom)) < 5e-4
half = BAND_SPLIT / 2
shift_top, shift_bottom = (D - half, D + half), (D + half, D - half)
offset = GAMMA / np.pi * np.log((D + half) / (D - half))
assert abs(splitting_quad(-U / 2, shift_top, shift_bottom) - offset) < 5e-4
zero_formula = -U / (1 + np.exp(offset / PREF))
zero_num = brentq(lambda e: splitting_quad(e, shift_top, shift_bottom),
                  -0.9 * U, -0.1 * U)
assert abs(zero_num - zero_formula) < 0.01


# --- temperature ---
def thermal_formula(eps, kt):
    a = digamma(0.5 + 1j * eps / (2 * np.pi * kt)).real
    b = digamma(0.5 + 1j * (U + eps) / (2 * np.pi * kt)).real
    return PREF * (a - b)


def thermal_integral(level, kt):
    """Principal value of (1-f)/(w-level) over the band, for level < 0."""
    def empty(w):
        return 0.5 * (1 + np.tanh(w / (2 * kt)))
    near = quad(empty, level - 20, level + 20, weight="cauchy", wvar=level,
                limit=400, epsabs=1e-10, epsrel=1e-10)[0]
    return near + integral(lambda w: empty(w) / (w - level), level + 20, D)


hot = 0.3
thermal_num = -PREF * (thermal_integral(EPS, hot) - thermal_integral(-(U + EPS), hot))
assert abs(thermal_num - thermal_formula(EPS, hot)) < 2e-3 * PREF
assert abs(thermal_formula(EPS, hot) - log_formula(EPS)) > 2e-2 * PREF


# --- exact diagonalization of the interacting dot with a finite lead ---
def one_spin(n_part, eps, band, hop):
    """Many-particle matrix of one spin species; orbital 0 is the dot."""
    n_orb = len(band) + 1
    onsite = [eps, *band]
    states = [sum(1 << i for i in occ) for occ in combinations(range(n_orb), n_part)]
    index = {s: i for i, s in enumerate(states)}
    h = np.zeros((len(states), len(states)))
    for s, i in index.items():
        h[i, i] = sum(onsite[j] for j in range(n_orb) if s >> j & 1)
        if s & 1:
            for k in range(1, n_orb):
                if not s >> k & 1:
                    sign = (-1) ** bin(s & ((1 << k) - 2)).count("1")
                    j = index[s ^ 1 ^ (1 << k)]
                    h[i, j] = h[j, i] = sign * hop[k - 1]
    return csr_matrix(h), np.array([float(s & 1) for s in states])


def sector_energy(n_up, n_dn, eps, band, hop_up, hop_dn):
    h_up, d_up = one_spin(n_up, eps, band, hop_up)
    h_dn, d_dn = one_spin(n_dn, eps, band, hop_dn)
    h = (kron(h_up, identity(len(d_dn))) + kron(identity(len(d_up)), h_dn)
         + diags(U * np.kron(d_up, d_dn))).tocsr()
    if h.shape[0] < 1500:
        return eigh(h.toarray(), eigvals_only=True, subset_by_index=[0, 0])[0]
    start = np.random.default_rng(1).standard_normal(h.shape[0])
    return eigsh(h, k=1, which="SA", v0=start, ncv=40, maxiter=5000,
                 return_eigenvectors=False)[0]


def log_lead(bins, ratio, cutoff=20.0):
    edges = np.array([cutoff * ratio ** (-j) for j in range(bins)] + [0.0])
    centre, width = (edges[:-1] + edges[1:]) / 2, edges[:-1] - edges[1:]
    return np.concatenate([-centre, centre]), np.concatenate([width, width])


def hops(gamma, width):
    return [np.sqrt(gamma * (1 + s * P) * width / (2 * np.pi)) for s in (1, -1)]


def exact_splitting(eps, gamma, band, width):
    n = len(band) // 2
    up, dn = hops(gamma, width)
    return (sector_energy(n + 1, n, eps, band, up, dn)
            - sector_energy(n, n + 1, eps, band, up, dn))


def second_order(eps, gamma, band, width):
    v2 = [h ** 2 for h in hops(gamma, width)]
    free, full = band > 0, band < 0
    e = [-np.sum(v2[s][free] / (band[free] - eps))
         - np.sum(v2[1 - s][full] / (eps + U - band[full])) for s in (0, 1)]
    return e[0] - e[1]


band6, width6 = log_lead(3, 5.0)
deviation = []
for weak in (GAMMA / 100, GAMMA / 200):
    deviation.append(abs(exact_splitting(EPS, weak, band6, width6)
                         / second_order(EPS, weak, band6, width6) - 1))
assert deviation[0] < 0.03 and deviation[1] < 0.7 * deviation[0]
strong_zero = exact_splitting(-U / 2, U, band6, width6)
assert abs(strong_zero) < 1e-9
lopsided = np.where(band6 > 0, 1.5 * band6, band6)
strong_lopsided = exact_splitting(-U / 2, U, lopsided, width6)
assert abs(strong_lopsided) > 1e-3

# a dense lead turns the discrete sum into the logarithms
n_dense, cut = 4000, 20.0
dense = -cut + (np.arange(n_dense) + 0.5) * 2 * cut / n_dense
dense_sum = second_order(EPS, GAMMA, dense, np.full(n_dense, 2 * cut / n_dense))
dense_log = log_formula(EPS) - PREF * np.log((cut - EPS) / (cut + U + EPS))
assert abs(dense_sum / dense_log - 1) < 1e-3

# higher orders at the coupling of the example
band8, width8 = log_lead(4, 4.0)
higher = []
for band, width in ((band6, width6), (band8, width8)):
    pt = second_order(EPS, GAMMA, band, width)
    ed = exact_splitting(EPS, GAMMA, band, width)
    assert pt * ed > 0
    higher.append((len(band), pt, ed))

# --- antiferromagnetic exchange with the lead, and the Kondo scale ---
v_small = 0.01
one_level, one_hop = np.array([0.0]), np.array([v_small])
triplet = sector_energy(2, 0, EPS, one_level, one_hop, one_hop)
singlet = sector_energy(1, 1, EPS, one_level, one_hop, one_hop)
j_formula = 2 * v_small ** 2 * (1 / -EPS + 1 / (U + EPS))
assert abs((triplet - singlet) / j_formula - 1) < 2e-3


def kondo_scale(eps):
    coupling = GAMMA / np.pi * (1 / -eps + 1 / (U + eps))   # rho*J
    return min(-eps, U + eps) * np.exp(-1 / coupling)


# --- second, empty orbital with intradot exchange ---
e_trip = EPS + SPACING + U
e_sing = e_trip + HUND
second_orbital = -PREF / 2 * np.log(e_sing / e_trip)
pauli = [np.array(m, complex) / 2 for m in
         ([[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]])]
spin_dot = sum(np.kron(m, m) for m in pauli)


def orbital_shift(spin, exchange):
    pair = e_trip * np.eye(4) + exchange * (np.eye(4) / 4 - spin_dot)
    total = 0.0
    for added, width in ((0, G_UP), (1, G_DN)):
        i = 2 * spin + added
        total -= width / (2 * np.pi) * integral(
            lambda x: np.linalg.inv(pair + x * np.eye(4))[i, i].real, 0, D)
    return total


orbital_num = orbital_shift(0, HUND) - orbital_shift(1, HUND)
assert abs(orbital_num / second_orbital - 1) < 5e-3
assert abs(orbital_shift(0, 0.0) - orbital_shift(1, 0.0)) < 1e-9

# --- weight of the charge-fluctuated states in |up> and |down> ---
admix = [(a / -EPS + b / (U + EPS)) / (2 * np.pi)
         for a, b in ((G_UP, G_DN), (G_DN, G_UP))]
admix_num = (G_UP * integral(lambda w: (w - EPS) ** -2, 0, D)
             + G_DN * integral(lambda w: (EPS + U + w) ** -2, 0, D)) / (2 * np.pi)
assert abs(admix_num / admix[0] - 1) < 2e-3

# --- printed example ---
delta = log_formula(EPS)
kt = KB * T_USE
print(f"U = {U:.1f} meV, mean width Gamma = {GAMMA:.1f} meV, P = {P:.1f}")
print(f"Gamma_up = {G_UP:.2f} meV, Gamma_down = {G_DN:.2f} meV")
print(f"g = {G_FACTOR:.0f}, T = {T_USE:.1f} K, gate lever arm = {LEVER:.1f}")
print(f"prefactor P*Gamma/pi = {PREF*1e3:.2f} ueV")
print("eps/U, eps (meV), gate from centre (mV), Delta formula, quadrature (ueV):")
for x in (-0.8, -0.75, -0.6, -0.5, -0.4, -0.25, -0.2):
    e = x * U
    gate = -(e + U / 2) / LEVER + 0.0
    print(f"  {x:.2f} {e:6.2f} {gate:7.1f} {log_formula(e)*1e3:8.2f}"
          f" {splitting_quad(e)*1e3:8.2f}")
print(f"slope dDelta/deps at centre = {slope*1e3:.2f} ueV/meV"
      f" (numerical {slope_num*1e3:.2f})")
print(f"values below at eps = {EPS:.2f} meV unless stated")
print(f"Delta = {delta*1e3:.2f} ueV")
print(f"lowest-order compensating field |Delta|/(g muB) = {abs(delta)/(G_FACTOR*MU_B)*1e3:.1f} mT")
print(f"kT at {T_USE:.1f} K = {kt*1e3:.2f} ueV, |Delta|/kT = {abs(delta)/kt:.2f}")
for temp in (T_USE, 1.0):
    print(f"thermal population difference of the two lowest states at {temp:.1f} K ="
          f" {np.tanh(abs(delta)/(2*KB*temp)):.3f}")
print(f"thermal change of Delta at {T_USE:.1f} K ="
      f" {(thermal_formula(EPS, kt)-delta)*1e3:.4f} ueV")
print(f"test at kT = {hot:.1f} meV: formula {thermal_formula(EPS, hot)*1e3:.2f},"
      f" quadrature {thermal_num*1e3:.2f} ueV")
print(f"band half-width D = {D/1e3:.1f} eV, finite-D change of Delta ="
      f" {(splitting_quad(EPS)-delta)*1e3:.3f} ueV")
print(f"rigid band splitting S = {BAND_SPLIT/1e3:.1f} eV: offset = {offset*1e3:.2f} ueV")
print(f"  Delta with offset = {(delta+offset)*1e3:.2f} ueV")
print(f"  zero moves from {-U/2:.2f} to {zero_formula:.3f} meV"
      f" (root of quadrature {zero_num:.3f} meV)")
print(f"charge admixture: up {admix[0]:.3f}, down {admix[1]:.3f}")
for n, pt, ed in higher:
    print(f"{n}-level lead: second order {pt*1e3:.2f}, exact {ed*1e3:.2f} ueV,"
          f" change {100*(ed/pt-1):.1f} %")
print(f"weak coupling, Gamma/100 and Gamma/200: relative deviations"
      f" {deviation[0]:.2e}, {deviation[1]:.2e}")
print(f"Gamma = U, eps = -U/2: |exact splitting| below 1e-9 meV:"
      f" {abs(strong_zero) < 1e-9}")
print(f"  same with upper lead levels stretched by 1.5: {strong_lopsided*1e3:.1f} ueV")
print(f"two-site exchange J: exact {(triplet-singlet)*1e3:.5f},"
      f" formula {j_formula*1e3:.5f} ueV (V = {v_small*1e3:.0f} ueV)")
for e in (EPS, -U / 2):
    tk = kondo_scale(e)
    print(f"Kondo scale (order of magnitude) at eps = {e:.1f} meV:"
          f" {tk*1e3:.2f} ueV = {tk/KB*1e3:.0f} mK")
print(f"stray field {STRAY_T*1e3:.0f} mT: Zeeman splitting ="
      f" {G_FACTOR*MU_B*STRAY_T*1e3:.2f} ueV")
print(f"second orbital (spacing {SPACING:.1f}, exchange {HUND:.1f} meV):"
      f" {second_orbital*1e3:.2f} ueV")
print("ALL CHECKS PASSED")
```

Output:

```
U = 4.0 meV, mean width Gamma = 0.4 meV, P = 0.3
Gamma_up = 0.52 meV, Gamma_down = 0.28 meV
g = 8, T = 0.1 K, gate lever arm = 0.1
prefactor P*Gamma/pi = 38.20 ueV
eps/U, eps (meV), gate from centre (mV), Delta formula, quadrature (ueV):
  -0.80  -3.20    12.0    52.95    52.92
  -0.75  -3.00    10.0    41.96    41.94
  -0.60  -2.40     4.0    15.49    15.48
  -0.50  -2.00     0.0     0.00     0.00
  -0.40  -1.60    -4.0   -15.49   -15.48
  -0.25  -1.00   -10.0   -41.96   -41.94
  -0.20  -0.80   -12.0   -52.95   -52.92
slope dDelta/deps at centre = -38.20 ueV/meV (numerical -38.17)
values below at eps = -1.00 meV unless stated
Delta = -41.96 ueV
lowest-order compensating field |Delta|/(g muB) = 90.6 mT
kT at 0.1 K = 8.62 ueV, |Delta|/kT = 4.87
thermal population difference of the two lowest states at 0.1 K = 0.985
thermal population difference of the two lowest states at 1.0 K = 0.239
thermal change of Delta at 0.1 K = -0.0041 ueV
test at kT = 0.3 meV: formula -47.54, quadrature -47.52 ueV
band half-width D = 3.0 eV, finite-D change of Delta = 0.025 ueV
rigid band splitting S = 0.3 eV: offset = 12.74 ueV
  Delta with offset = -29.22 ueV
  zero moves from -2.00 to -1.669 meV (root of quadrature -1.669 meV)
charge admixture: up 0.098, down 0.072
6-level lead: second order -32.42, exact -30.92 ueV, change -4.6 %
8-level lead: second order -33.99, exact -32.32 ueV, change -4.9 %
weak coupling, Gamma/100 and Gamma/200: relative deviations 2.04e-04, 1.01e-04
Gamma = U, eps = -U/2: |exact splitting| below 1e-9 meV: True
  same with upper lead levels stretched by 1.5: 38.6 ueV
two-site exchange J: exact 0.26661, formula 0.26667 ueV (V = 10 ueV)
Kondo scale (order of magnitude) at eps = -1.0 meV: 2.77 ueV = 32 mK
Kondo scale (order of magnitude) at eps = -2.0 meV: 0.78 ueV = 9 mK
stray field 20 mT: Zeeman splitting = 9.26 ueV
second orbital (spacing 3.0, exchange 0.3 meV): -0.93 ueV
ALL CHECKS PASSED
```
